# Magnetic moment of a thermally switching bit from its dwell times

## Question

I am stuck on an exercise about a small magnetic bit that flips at random between two states, "up" and "down". At 300 K, the ratio of the mean dwell time in the up state to that in the down state grows by a factor $e$ for each millitesla of field applied along the up direction. I am supposed to infer a magnetic moment near $2.2\times10^5$ Bohr magnetons.

I argued that a factor $e$ means the magnetic energy has changed by $kT$, so $mB=kT$ with $B=1$ mT. That gives $4.5\times10^5$ Bohr magnetons, twice the expected answer. I am also uneasy because I know neither the energy barrier nor the attempt rate. How can the moment follow without them? And would the answer survive in a real device, where the moment jitters and the read current exerts a torque?

## Answer

Your $mB$ is the energy shift of one state. The dwell-time ratio responds to the energy difference between the two states, and that shifts by $2mB$. The barrier and the attempt rate cancel from the ratio.

### Why the ratio is enough

Let $\tau_\uparrow$ and $\tau_\downarrow$ be the mean dwell times and $R=\tau_\uparrow/\tau_\downarrow$. In a long record, up and down dwells alternate, so their numbers differ by at most one. The total times spent in the two states are therefore in the ratio $R$, which is also the ratio of the occupation probabilities:

$$R=\frac{P_\uparrow}{P_\downarrow}.$$

In thermal equilibrium these probabilities follow from Boltzmann weights. Take a moment of fixed length $m$, fully aligned with the field $B$ in the up state and opposed to it in the down state. The energies are

$$E_\uparrow=E_{0\uparrow}-mB,\qquad E_\downarrow=E_{0\downarrow}+mB,$$

where the constants allow for a fixed stray field. Then

$$\ln R=\frac{E_\downarrow-E_\uparrow}{kT}=\frac{2mB}{kT}+\text{constant},\qquad m=\frac{kT}{2}\,\frac{d\ln R}{dB}.$$

The constant moves the field at which the dwells are equal, but it does not enter the slope. The factor 2 is there because reversal changes the moment along the field from $+m$ to $-m$.

With $kT=4.1419\times10^{-21}$ J and a slope of one per millitesla,

$$m=\frac{4.1419\times10^{-21}\ \text{J}}{2\times10^{-3}\ \text{T}}=2.071\times10^{-18}\ \text{J/T}.$$

Dividing by the Bohr magneton, $9.274\times10^{-24}$ J/T, gives $2.23\times10^5$ Bohr magnetons.

### What a single dwell time would tell you

Give the bit a uniaxial anisotropy. With $x=\cos\theta$ measured from the up direction, and $b=mB/kT$, write its energy divided by $kT$ as

$$u(x)=-\sigma x^2-bx.$$

Here $\sigma$ is the zero-field barrier in units of $kT$. Setting $u'(x)=-2\sigma x-b=0$ puts the barrier top at $x=-b/2\sigma$, where $u=b^2/4\sigma$. The up minimum is at $x=1$, where $u=-\sigma-b$. The barrier seen from the up state is therefore

$$\sigma+b+\frac{b^2}{4\sigma}=\sigma(1+h)^2,\qquad h=\frac{b}{2\sigma}=\frac{B}{B_K},\qquad B_K=\frac{2\sigma kT}{m}.$$

From the down state it is $\sigma(1-h)^2$. The two barriers differ by $4\sigma h=2b$: the common part and the quadratic part drop out. Both wells exist for $|h|<1$.

One dwell time thus carries about half the slope of $\ln R$. If your factor $e$ per millitesla had referred to $\tau_\uparrow$ alone, near zero field, your $mB=kT$ would have been the right first estimate. A single dwell is a less convenient measure, however, because its slope changes with field through $h$.

### The moment does not sit still in its well

Full alignment is an approximation. To remove it, integrate the Boltzmann weight over each half of the sphere. The solid angle element is $d\phi\,dx$, and the azimuth $\phi$ gives a common factor $2\pi$, so we need

$$Z_\uparrow=\int_0^1 e^{\sigma x^2+bx}\,dx,\qquad Z_\downarrow=\int_{-1}^0 e^{\sigma x^2+bx}\,dx,\qquad R=\frac{Z_\uparrow}{Z_\downarrow}.$$

For a high barrier, little weight lies near $x=0$, so the exact dividing point is unimportant. Differentiating $\ln Z$ with respect to $b$ brings down a factor $x$ and hence gives the mean of $x$ in that well. Since $db/dB=m/kT$,

$$\frac{d\ln R}{dB}=\frac{m}{kT}\left(\langle x\rangle_\uparrow-\langle x\rangle_\downarrow\right).$$

At zero field $\langle x\rangle_\downarrow=-\langle x\rangle_\uparrow$, and the slope is $2m\langle x\rangle/kT$, with

$$\langle x\rangle=\frac{\int_0^1xe^{\sigma x^2}dx}{\int_0^1e^{\sigma x^2}dx}=\frac{e^\sigma-1}{2\sigma\int_0^1e^{\sigma x^2}dx}.$$

For large $\sigma$, put $x=1-y$. Then $\sigma x^2\approx\sigma-2\sigma y$, so $y$ is distributed as $e^{-2\sigma y}$ with mean $1/2\sigma$. To leading order, $\langle x\rangle\approx1-1/2\sigma$.

Take $\sigma=15$. The leading estimate is 0.967 and the full integral gives 0.964. The simple formula has therefore found $m\langle x\rangle$, the average moment along the axis. The full moment in this model is

$$m=\frac{2.233\times10^5}{0.9639}=2.32\times10^5\ \text{Bohr magnetons}=2.15\times10^{-18}\ \text{J/T}.$$

The exercise's value is good to about 4% of the full moment at this barrier, and the discrepancy shrinks as the barrier grows.

### Seeing the barrier cancel in the dynamics

The ratio law can be checked from the motion itself. For the unit vector $\mathbf n$ along the moment, the Gilbert equation with damping $\alpha$ is

$$\dot{\mathbf n}=-\gamma\,\mathbf n\times\mathbf B+\alpha\,\mathbf n\times\dot{\mathbf n}.$$

Take $\mathbf n\times$ of both sides. Because $\mathbf n\cdot\dot{\mathbf n}=0$, we have $\mathbf n\times(\mathbf n\times\dot{\mathbf n})=-\dot{\mathbf n}$. Substituting the result back gives

$$(1+\alpha^2)\dot{\mathbf n}=-\gamma\,\mathbf n\times\mathbf B-\alpha\gamma\,\mathbf n\times(\mathbf n\times\mathbf B).$$

For a field along the axis, the first term has no axial component, and the axial component of $\mathbf n\times(\mathbf n\times\hat{\mathbf z})$ is $x^2-1$. The applied and anisotropy fields together are $-(kT/m)u'(x)$. Hence

$$\dot x=-D\,u'(x)(1-x^2),\qquad D=\frac{\gamma\alpha kT}{(1+\alpha^2)m}.$$

Thermal agitation adds diffusion on the sphere. The probability current for a density $p(x)$ is $-D(1-x^2)(p'+u'p)$. The diffusion term has the same coefficient $D$ because the current must vanish for $p\propto e^{-u}$.

Let $\tau(x)$ be the mean time to reach $x=-0.9$, counted as "reversed", starting from $x$. This time runs down at unit rate on average, so

$$D\left\{\frac{d}{dx}\left[(1-x^2)\tau'\right]-u'(1-x^2)\tau'\right\}=-1.$$

Multiply by $e^{-u}$. The left side becomes $D\,\frac{d}{dx}[(1-x^2)e^{-u}\tau']$. Integrate from $y$ to 1, where $1-x^2$ vanishes, then integrate $\tau'$ from $-0.9$ to the starting point $0.9$:

$$\tau_\uparrow=\frac1D\int_{-0.9}^{0.9}\frac{e^{u(y)}}{1-y^2}\left[\int_y^1e^{-u(z)}dz\right]dy.$$

The outer integrand is concentrated at the barrier. There the inner integral has already collected nearly all the weight of the up well, so it is close to $Z_\uparrow$. Thus $\tau_\uparrow\approx CZ_\uparrow/D$, where $C$ is the integral of $e^u/(1-y^2)$ across the barrier. Starting from the down well gives $\tau_\downarrow\approx CZ_\downarrow/D$ with the same $C$ and $D$. In the ratio $C$ and $D$ cancel, and so does the large factor $e^\sigma$ that $Z_\uparrow$ and $Z_\downarrow$ share. That removes the unknown attempt rate and barrier, apart from the small correction in $\langle x\rangle$.

I solved the equation for $\tau$ numerically with $\sigma=15$, $\alpha=0.01$ and the corrected moment. Between $-0.5$ and $+0.5$ mT, $\ln R$ changes by 1.000 per millitesla, which is the observation we started from. At $+1$ mT the dwells are 26.20 ms up and 9.64 ms down, and their ratio is 2.718.

Centred on 3 mT, the slope of $\ln R$ is still 1.000 per millitesla, while that of $\ln\tau_\uparrow$ rises from 0.500 to 0.530. This is a rise of 6%. The barrier $\sigma(1+h)^2$ accounts for about 5%, since its slope grows as $1+h$ and $h=3/57.8$. The rest comes from the field dependence of the prefactor.

### The slope is not a retention measurement

At zero field and to leading order in $1/\sigma$, $C\approx\sqrt{\pi/\sigma}$ and $Z_\uparrow\approx e^\sigma/2\sigma$, so

$$\tau\approx\frac{1}{2D\sigma}\sqrt{\frac{\pi}{\sigma}}\,e^\sigma.$$

For $D=3.39\times10^6$ s$^{-1}$ and $\sigma=15$ this gives 14.7 ms; the full solution gives 15.8 ms.

Now change $\sigma$ from 12 to 18, holding $m$, $T$ and $\alpha$ fixed. The computed dwell grows by a factor of 212, but the slope of $\ln R$ moves only from 0.989 to 1.007 per millitesla. That small change is the change in $\langle x\rangle$. Two bits with the same slope can therefore have very different retention, and the barrier must be found separately.

### Read current, tilt and counting

A spin-polarized read current with its polarization along the axis adds $-\gamma a\,\mathbf n\times(\mathbf n\times\hat{\mathbf z})$ to the right side of the Gilbert equation. The strength $a$ is in tesla, and its sign follows the current. Solving for $\dot{\mathbf n}$ as before gives an axial drift $\gamma a(1-x^2)/(1+\alpha^2)$. A field $B$ gives $\gamma\alpha B(1-x^2)/(1+\alpha^2)$. The torque thus acts on $x$ like a field $a/\alpha$.

To size it, let a current $I$ of polarization $P$ deliver angular momentum at the rate $\hbar PI/2e$. Multiplying by $\gamma/m$ turns this into a rate for $\mathbf n$, so $a=\hbar PI/(2em)$. With $P=0.6$ and $I=0.10$ µA, the equivalent field is 0.92 mT, enough to change $R$ by about a factor of 2.5. If $a$ stays constant, this is an offset and the slope is almost untouched. If the current drifts by 10% during a 2 mT sweep, the offset moves by 0.092 mT and the slope is wrong by about 5%.

If the field is tilted by $\psi$ from the axis, its axial part is $B\cos\psi$. The transverse part averages to zero over the azimuth at first order in $B$. The slope is then multiplied by $\cos\psi$, or 0.985 at 10°, so ignoring that tilt makes the inferred moment 1.5% too small. Since $m\propto T$ at a given slope, a 10 K temperature error changes it by 3.3%.

There is also counting noise. The polar angle relaxes within a well in $1/(2\sigma D)=9.8$ ns, far less than the dwell, so successive dwells are nearly independent and exponentially distributed. The mean of $N$ such dwells has relative standard error $1/\sqrt N$. Thus $\ln R$ has variance $2/N$, and the difference between its values at $+B$ and $-B$ has variance $4/N$. Dividing the standard error of that difference by $2B$ gives

$$\delta\left(\frac{d\ln R}{dB}\right)=\frac{1}{B\sqrt N}.$$

For $B=1$ mT and $N=1000$ this is 3.2% of the slope, at a cost of 36 s of recording per field. Simulated exponential dwells give a scatter of 3.1%.

### Does this describe a real bit?

The numbers suit a perpendicular CoFeB/MgO tunnel junction made to fluctuate. With a rough typical magnetization of $1.1\times10^6$ A/m and thickness of 1.5 nm, the corrected moment needs a volume of about 2000 nm³, a disc about 41 nm across. The barrier of 15 $kT$ is deliberately low: a memory cell meant to hold data for years needs a much higher one. Real layers are not perfectly rigid, and reversal may proceed by a domain wall. In a wall the energy density is $A\theta'^2+K\sin^2\theta$. Minimizing its integral over position $s$ keeps $A\theta'^2-K\sin^2\theta$ constant, and the constant is zero because both terms vanish far from the wall. The exchange and anisotropy energies are therefore equal, and $\theta'=\sin\theta/\delta$ with $\delta=\sqrt{A/K}$. The energy per area is then $\int2K\sin^2\theta\,ds=2K\delta\int_0^\pi\sin\theta\,d\theta=4\sqrt{AK}$. For a rough stiffness $A=10$ pJ/m and the model's effective $K$ of about 32 kJ/m³, this formula gives about 33 $kT$ for a wall across the disc, against 15 $kT$ for uniform reversal. It is only a rough guide, because the natural wall width $\pi\delta$ is about 56 nm, more than the disc's diameter, so a full wall does not fit. It also leaves out the stray field, and here that is not a small omission. The effective $K$ is a small remainder of two large terms: the demagnetizing energy scale $\mu_0M_s^2/2$ is about 760 kJ/m³, and with this disc's demagnetizing factors (about 0.90 along the axis and 0.05 across it) the intrinsic anisotropy must be near 680 kJ/m³. An extended film of the same material would have an effective $K$ of about $-80$ kJ/m³ and would lie in plane. A linear stability estimate of the uniform in-plane state that includes the dipolar field finds a second, nonuniform unstable mode for these values, so uniform reversal cannot be taken for granted at this size. The dwell times and the torque equivalence $a/\alpha$ above hold for a rigid moment only. A different path would change the dwells, but not the equilibrium ratio if the two end states were unchanged. The quantum of precession in the anisotropy field, $\hbar\gamma B_K$, sets a rough temperature scale for tunnelling in a real layer. It corresponds to about 0.08 K, so tunnelling is negligible at 300 K.

Three things can spoil the inference. With a third state, up and down dwells need not alternate, so the dwell ratio need not equal the occupation ratio. With a barrier of only a few $kT$, the two states are less sharply defined and $\langle x\rangle$ falls well below 1 (it is 0.75 at $\sigma=3$), so the simple formula underestimates the full moment. The size of that shortfall also depends on the shape of the well: at the same 15 $kT$ barrier, an $x^4$ term of $-0.45$ times the $x^2$ term lowers $\langle x\rangle$ from 0.96 to 0.93, and such terms can matter when the effective $K$ is this small. A current or temperature that changes with the field can bias the slope. Within its conditions, the slope gives the easy-axis moment averaged in a well, $2.2\times10^5$ Bohr magnetons. The numerical output below lists the main values used here.

## Computed values

```
Temperature: 300 K
Observed slope of ln ratio: 1.000 per mT
Thermal energy kT: 4.1419e-21 J
Bohr magneton: 9.2740e-24 J/T
Simple moment: 2.0710e-18 J/T
Simple moment: 2.2331e+05 Bohr magnetons
Moment if factor 2 is forgotten: 4.4662e+05 Bohr magnetons
Barrier sigma: 15 kT
Mean x in a well: 0.9639
Estimate 1-1/(2 sigma): 0.9667
Corrected full moment: 2.3167e+05 Bohr magnetons
Corrected full moment: 2.1485e-18 J/T
Slope from dynamics: 1.00002 per mT
Ratio slope at 3 mT offset: 0.99985 per mT
Up-dwell slope at 0 mT: 0.5000 per mT
Up-dwell slope at 3 mT: 0.5302 per mT
Ratio slope, barrier 12 kT: 0.9894 per mT
Ratio slope, barrier 18 kT: 1.0067 per mT
Dwell factor, 12 to 18 kT: 212
Damping: 0.01
Diffusion rate D: 3.394e+06 1/s
Dwell at balance: 15.81 ms
Up dwell at +1 mT: 26.20 ms
Down dwell at +1 mT: 9.64 ms
Relaxation time in a well: 9.8 ns
Magnetization: 1.10e+06 A/m
Layer thickness: 1.5 nm
Magnetic volume: 1953 nm^3
Disc diameter: 40.7 nm
Effective anisotropy K: 31.8 kJ/m^3
Anisotropy field: 57.8 mT
Field tilt: 10 degrees
Slope factor from tilt: 0.9848
Moment error for 10 K error: 3.3 %
Read current: 0.10 uA
Spin polarization: 0.6
Offset field from read current: 0.92 mT
Dwells per state and field: 1000
Slope error, formula: 3.16 %
Slope error, simulated: 3.14 %
Record time per field: 36 s
Exchange stiffness: 10 pJ/m
Domain-wall barrier estimate: 33.3 kT
Tunnelling temperature scale: 0.078 K
```
